**Darken's tracer formula and its exact correction**

The program tests $D=\Phi[x_2D_1^*+x_1D_2^*+x_1x_2(\Delta_{11}+\Delta_{22}-2\Delta_{12})]$, where $x_a$ are atomic fractions, $D_a^*$ tracer coefficients, $\Delta_{ab}$ time-integrated velocity correlations of distinct atoms, and $\Phi$ the thermodynamic factor. For a liquid with pair friction, it integrates the correlations of all atoms in time, extrapolates in system size, and asserts agreement with the closed forms, including cases with unequal masses. It also asserts that an exponential friction memory of 50 fs leaves the time integrals unchanged within tolerance. Molecular dynamics of eight-atom periodic cells compares the current driven by opposite forces with the equilibrium correlation integral: the output gives 0.291 and 0.305 in reduced units, within the asserted 15%. The slow mode of two coupled compressible fluids tests the factor $\Phi$. For the model Ga–As melt with 30% As, Darken's formula overestimates $D$ by 22% of the corrected value. For identical labelled atoms, all three distinct coefficients equal $-D^*$, so that their combination vanishes although none of them does.

## Numerical check

```python
"""Exact correction to Darken's tracer formula in a binary liquid.

Result under test:
  D = Phi * [x2*D1 + x1*D2 + x1*x2*(d11 + d22 - 2*d12)]
D1, D2        tracer diffusion coefficients of kinds 1 and 2
d11, d22, d12 time integrals of velocity correlations of distinct atoms,
              d_ab = N/(3 Na Nb) * integral of sum <v_i(t).v_j(0)>, i != j
Phi           thermodynamic factor; x1, x2 atomic fractions
D0 = D/Phi    kinetic coefficient, from the relative current
              J = x2*sum_1 v - x1*sum_2 v
The total momentum is zero.  Darken's formula needs d11 + d22 - 2*d12 = 0.
Solvable liquid: atoms i, j of kinds a, b feel the mutual friction
-gamma_ab/N * (v_i - v_j) with matching thermal noise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import simpson, cumulative_trapezoid
from scipy.linalg import expm


# ---------- solvable liquid: correlations of every pair of atoms ----------
def friction_matrix(n1, n2, gamma):
    kind = np.repeat([0, 1], [n1, n2])
    pair = gamma[np.ix_(kind, kind)] / (n1 + n2)
    np.fill_diagonal(pair, 0.0)
    return kind, np.diag(pair.sum(axis=1)) - pair


def correlation_integrals(n1, n2, masses, gamma, kT):
    """Matrix (1/3) * integral of <v_i(t).v_j(0)>, by time quadrature."""
    kind, friction = friction_matrix(n1, n2, gamma)
    root = 1 / np.sqrt(masses[kind])
    rates, modes = np.linalg.eigh(friction * np.outer(root, root))
    assert abs(rates[0]) < 1e-9 * rates[-1]      # conserved momentum
    rates, modes = rates[1:], modes[:, 1:] * root[:, None]
    t = np.linspace(0, 40 / rates[0], 4001)
    areas = simpson(np.exp(-np.outer(rates, t)), x=t, axis=1)
    return kind, friction, kT * (modes * areas) @ modes.T


def coefficients(n1, n2, masses, gamma, kT):
    """D1, D2, d11, d22, d12, D0 from the sums that define them."""
    n = n1 + n2
    kind, friction, G = correlation_integrals(n1, n2, masses, gamma, kT)
    A, B, C = G[:n1, :n1], G[n1:, n1:], G[:n1, n1:]
    weight = np.where(kind == 0, n2 / n, -n1 / n)
    D0 = weight @ G @ weight * n / (n1 * n2)
    # steady drift under opposite forces, found without correlations
    drift = np.linalg.lstsq(friction, weight, rcond=1e-10)[0]
    slip = drift[:n1].mean() - drift[n1:].mean()
    assert np.isclose(kT * slip, D0, rtol=1e-5)
    return np.array([np.trace(A) / n1, np.trace(B) / n2,
                     n * (A.sum() - np.trace(A)) / n1**2,
                     n * (B.sum() - np.trace(B)) / n2**2,
                     n * C.sum() / (n1 * n2), D0])


def large_system(x1, masses, gamma, kT, n=100):
    """Remove the leading 1/N error with two system sizes."""
    small, big = [coefficients(round(x1 * s), s - round(x1 * s),
                               masses, gamma, kT) for s in (n, 2 * n)]
    return 2 * big - small


def darken(x1, c):
    return (1 - x1) * c[0] + x1 * c[1]


def correction(x1, c):
    return x1 * (1 - x1) * (c[2] + c[3] - 2 * c[4])


def closed_forms(x1, masses, gamma, kT):
    x2 = 1 - x1
    m1, m2 = masses
    M = x1 * m1 + x2 * m2
    D0 = kT / gamma[0, 1]
    D1 = kT / (x1 * gamma[0, 0] + x2 * gamma[0, 1])
    D2 = kT / (x1 * gamma[0, 1] + x2 * gamma[1, 1])
    return np.array([D1, D2,
                     -D1 / x1 + x2 * m2**2 * D0 / (x1 * M**2),
                     -D2 / x2 + x1 * m1**2 * D0 / (x2 * M**2),
                     -m1 * m2 * D0 / M**2, D0])


def relative_correction(x1, a, b):
    x2 = 1 - x1
    return x1 * x2 * (a * b - 1) / ((x1 * a + x2) * (x1 + x2 * b))


# Reduced units: several frictions, compositions and unequal masses.
uneven = np.array([1.0, 3.0])
for x1, a, b in [(0.7, 0.5, 0.6), (0.2, 2.0, 1.5), (0.5, 3.0, 0.8),
                 (0.7, 2.0, 0.5), (0.2, 0.4, 2.5)]:
    g = np.array([[a, 1.0], [1.0, b]])
    c = large_system(x1, uneven, g, 1.0)
    assert np.allclose(c, closed_forms(x1, uneven, g, 1.0),
                       rtol=3e-3, atol=3e-3)     # remaining 1/N^2 error
    assert np.isclose(darken(x1, c) + correction(x1, c), c[5], rtol=1e-6)
    assert abs(correction(x1, c) / c[5]
               - relative_correction(x1, a, b)) < 3e-3
    if np.isclose(a * b, 1):                     # Darken must hold here
        assert abs(correction(x1, c)) < 3e-3 and abs(c[4]) > 0.1

# Identical atoms with labels: no distinct term vanishes.
same = large_system(0.7, np.ones(2), np.ones((2, 2)), 1.0)
assert np.allclose(same, [1, 1, -1, -1, -1, 1], atol=3e-3)


# ---------- Newtonian liquid: response against correlations ----------
rng = np.random.default_rng(7)
R, n1, n2, box, dt, stride = 240, 5, 3, 2.55, 0.004, 5
n = n1 + n2
md_mass = np.repeat([1.0, 3.0], [n1, n2])[None, :, None]
md_weight = np.repeat([n2 / n, -n1 / n], [n1, n2])[None, :, None]
diag = np.arange(n)


def pair_forces(pos):
    """Purely repulsive truncated Lennard-Jones forces, periodic box."""
    d = pos[:, :, None] - pos[:, None]
    d -= box * np.rint(d / box)
    r2 = np.einsum('rijk,rijk->rij', d, d)
    r2[:, diag, diag] = np.inf
    inv2 = 1 / r2
    inv6 = inv2 * inv2 * inv2
    w = np.where(r2 < 2**(1 / 3), 24 * inv2 * inv6 * (2 * inv6 - 1), 0.0)
    return np.einsum('rij,rijk->rik', w, d)


def thermal_velocities(count):
    v = rng.normal(size=(count, n, 3)) / np.sqrt(md_mass)
    return v - (md_mass * v).sum(1, keepdims=True) / md_mass.sum()


def evolve(pos, vel, steps, push=0.0):
    record = []
    acc = (pair_forces(pos) + push) / md_mass
    for step in range(1, steps + 1):
        vel = vel + 0.5 * dt * acc
        pos = pos + dt * vel
        acc = (pair_forces(pos) + push) / md_mass
        vel = vel + 0.5 * dt * acc
        if step % stride == 0:
            record.append(np.stack([vel[:, :n1].sum(1),
                                    vel[:, n1:].sum(1)]))
    return pos, vel, np.array(record)


corners = np.array(np.meshgrid([0, 1], [0, 1], [0, 1])).reshape(3, 8).T
pos = np.array([corners[rng.permutation(8)] for _ in range(R)]) * box / 2
for _ in range(10):
    pos, _, _ = evolve(pos, thermal_velocities(R), 150)
vel = thermal_velocities(R)
records, snapshots = [], []
for _ in range(6):
    pos, vel, rec = evolve(pos, vel, 500)
    records.append(rec)
    snapshots.append(pos)
V = np.concatenate(records)
V1, V2 = V[:, 0], V[:, 1]
J = (n2 * V1 - n1 * V2) / n


def running_integral(A, B, lags=101):
    c = [(A[k:] * B[:len(B) - k]).sum(-1).mean() / 3 for k in range(lags)]
    return cumulative_trapezoid(c, dx=dt * stride, initial=0)


jj = running_integral(J, J)
md_D0 = jj * n / (n1 * n2)
md_d12 = running_integral(V1, V2) * n / (n1 * n2)
md_mean_mass = md_mass.mean()
assert np.allclose(md_D0[1:], -md_d12[1:] * md_mean_mass**2 / 3.0,
                   rtol=1e-6)                    # product of masses is 3

field = 1.0
sign = np.repeat([1.0, -1.0], R)
push = np.zeros((2 * R, n, 3))
push[:, :, 0] = field * sign[:, None] * md_weight[0, :, 0]
curves = []
for start in snapshots:
    v0 = thermal_velocities(R)
    _, _, rec = evolve(np.concatenate([start, start]),
                       np.concatenate([v0, v0]), 400, push)
    current = (n2 * rec[:, 0, :, 0] - n1 * rec[:, 1, :, 0]) / n
    curves.append((current * sign).mean(axis=1))
response = np.mean(curves, axis=0)               # times 0.02 ... 1.6
window = slice(19, 80)                           # times 0.4 ... 1.6
md_response = response[window].mean() / field
md_kubo = jj[1:81][window].mean()
# sampling error is about 4 percent, finite field a few percent
assert abs(md_response / md_kubo - 1) < 0.15


# ---------- D = Phi*D0 from the slow mode of two coupled fluids ----------
def slow_mode_diffusion(x1, w, D0, volumes, masses, stiffness, k=3e-3):
    """Reduced units with kT = 1; w is the mixing energy per atom."""
    a, b = sp.symbols('a b', positive=True)
    free = (a * sp.log(a / (a + b)) + b * sp.log(b / (a + b))
            + w * a * b / (a + b)
            + stiffness * (a * volumes[0] + b * volumes[1] - 1)**2 / 2)
    x = np.array([x1, 1 - x1])
    c = x / (x @ volumes)
    H = np.array(sp.hessian(free, (a, b)).subs({a: c[0], b: c[1]}),
                 dtype=float)
    drag = np.array([[x[1], -x[1]], [-x[0], x[0]]]) / D0
    inv_m = np.diag(1 / np.array(masses))
    system = np.block([[np.zeros((2, 2)), k * np.diag(c)],
                       [-k * inv_m @ H, -inv_m @ drag]])
    ev = np.linalg.eigvals(system)
    return -ev[np.argmin(abs(ev))].real / k**2


for x1, w in [(0.7, -2.3), (0.4, 1.2)]:
    D_mode = slow_mode_diffusion(x1, w, 0.4, [1.0, 1.3], [1.0, 3.0], 40.0)
    assert np.isclose(D_mode, 0.4 * (1 - 2 * x1 * (1 - x1) * w), rtol=2e-3)


# ---------- worked example: Ga-rich Ga-As melt, round parameters ----------
T, x1 = 1550.0, 0.7                              # kind 1 Ga, kind 2 As
x2 = 1 - x1
kT = const.k * T
masses = np.array([69.7, 74.9]) * const.atomic_mass
unit = 1e-8                                      # 1e-4 cm2/s in m2/s
pair_D = np.array([[1.5, 0.8], [0.8, 1.2]]) * unit
gamma = kT / pair_D
mix_eV = -0.30
density, viscosity = 48e27, 2.5e-3               # 1/m3, Pa s

ex = closed_forms(x1, masses, gamma, kT)
numeric = large_system(x1, masses, gamma, kT, n=200)
assert np.allclose(numeric / unit, ex / unit, rtol=1e-3, atol=1e-3)
a, b = gamma[0, 0] / gamma[0, 1], gamma[1, 1] / gamma[0, 1]
D_dark, D_corr = darken(x1, ex), correction(x1, ex)
assert np.isclose(D_corr / ex[5], relative_correction(x1, a, b))
phi = 1 - 2 * x1 * x2 * mix_eV * const.e / kT

# Friction with an exponential memory of 50 fs: same time integrals.
memory, fs = 50.0, 1e-15
kind, friction, G = correlation_integrals(14, 6, masses, gamma, kT)
m = masses[kind]
rate = friction / m[:, None] * fs
eye, zero = np.eye(20), np.zeros((20, 20))
step = expm(np.block([[zero, -eye], [rate / memory, -eye / memory]]))
state = np.vstack([kT * (np.diag(1 / m) - 1 / m.sum()), zero])
start_corr = state[:20].copy()
total = 0.5 * start_corr
for _ in range(4000):
    state = step @ state
    total += state[:20]
assert abs(state[:20]).max() < 1e-8 * abs(start_corr).max()
assert abs(total * fs - G).max() < 1e-3 * abs(G).max()

# Sizes of neglected effects
spacing = density**(-1 / 3)
hydro = kT / (6 * np.pi * viscosity * spacing)   # mean Oseen coupling
hydro_shift = x1 * x2 * hydro                    # one neighbour of order
wavelength = const.h / np.sqrt(2 * np.pi * masses[0] * kT)
seconds = 60.0
spread = np.sqrt(2 * phi * ex[5] * seconds)
spread_dark = np.sqrt(2 * phi * D_dark * seconds)
gradient = 0.1 / 1e-3                            # 0.1 in fraction per mm
drive = phi * gradient * spacing / (x1 * x2)

print("MODEL INPUTS (rough regime of molten GaAs)")
print(f"temperature: {T:.0f} K; kT: {kT / const.e:.4f} eV")
print(f"fractions Ga, As: {x1:.2f}, {x2:.2f}")
print(f"masses Ga, As: {69.7:.1f}, {74.9:.1f} u")
print("pair diffusivities kT/gamma (1e-4 cm2/s):")
print(f"  GaGa {pair_D[0, 0] / unit:.2f}, AsAs {pair_D[1, 1] / unit:.2f},"
      f" GaAs {pair_D[0, 1] / unit:.2f}")
print(f"friction ratios a, b, a*b: {a:.4f}, {b:.4f}, {a * b:.4f}")
print(f"mixing energy: {mix_eV:.2f} eV per atom")
print("RESULTS (diffusion coefficients in 1e-4 cm2/s)")
for name, value in zip(["tracer Ga D1", "tracer As D2", "distinct d11",
                        "distinct d22", "distinct d12",
                        "kinetic coefficient D0"], ex):
    print(f"{name}: {value / unit:.4f}")
print(f"d11+d22-2*d12: {(ex[2] + ex[3] - 2 * ex[4]) / unit:.4f}")
print(f"Darken tracer average: {D_dark / unit:.4f}")
print(f"correction: {D_corr / unit:.4f}")
print(f"correction / D0: {100 * D_corr / ex[5]:.1f} %")
print(f"Darken overestimates D by: {100 * (D_dark / ex[5] - 1):.1f} %")
print(f"thermodynamic factor Phi: {phi:.4f}")
print(f"D with correction: {phi * ex[5] / unit:.4f}"
      f" = {phi * ex[5]:.3e} m2/s")
print(f"D from Darken: {phi * D_dark / unit:.4f}")
print(f"spread sqrt(2Dt), {seconds:.0f} s: {spread * 1e3:.3f} mm")
print(f"same from Darken: {spread_dark * 1e3:.3f} mm")
print("correction / D0 at other As fractions:")
for y in (0.1, 0.5, 0.9):
    print(f"  As {y:.1f}: {100 * relative_correction(1 - y, a, b):.1f} %")
print("NEGLECTED EFFECTS")
print(f"density {density / 1e27:.0f} per nm3,"
      f" viscosity {viscosity * 1e3:.1f} mPa s")
print(f"atomic spacing: {spacing * 1e9:.3f} nm")
print(f"neighbour flow coupling: {hydro / unit:.4f} 1e-4 cm2/s")
print(f"shift of D0 per neighbour of order: {hydro_shift / unit:.4f}"
      f" 1e-4 cm2/s = {100 * hydro_shift / ex[5]:.1f} % of D0")
print(f"Ga thermal wavelength / spacing: {wavelength / spacing:.4f}")
print(f"force*spacing/kT at 0.1 per mm: {drive:.2e}")
print(f"stray flow matching the spread: {spread / seconds * 1e6:.1f} um/s")
print("TESTS")
print(f"molecular dynamics: {n} atoms per cell, {R} cells")
print(f"current per force, driven: {md_response:.4f} (reduced units)")
print(f"same from correlations: {md_kubo:.4f} (reduced units)")
print(f"identical atoms d11, d22, d12 over D*: {same[2]:.3f},"
      f" {same[3]:.3f}, {same[4]:.3f}")
print(f"memory time tested: {memory:.0f} fs")
print("PASS")
```

Printed output:

```
MODEL INPUTS (rough regime of molten GaAs)
temperature: 1550 K; kT: 0.1336 eV
fractions Ga, As: 0.70, 0.30
masses Ga, As: 69.7, 74.9 u
pair diffusivities kT/gamma (1e-4 cm2/s):
  GaGa 1.50, AsAs 1.20, GaAs 0.80
friction ratios a, b, a*b: 0.5333, 0.6667, 0.3556
mixing energy: -0.30 eV per atom
RESULTS (diffusion coefficients in 1e-4 cm2/s)
tracer Ga D1: 1.1881
tracer As D2: 0.8889
distinct d11: -1.3185
distinct d22: -1.1771
distinct d12: -0.8225
kinetic coefficient D0: 0.8000
d11+d22-2*d12: -0.8508
Darken tracer average: 0.9787
correction: -0.1787
correction / D0: -22.3 %
Darken overestimates D by: 22.3 %
thermodynamic factor Phi: 1.9433
D with correction: 1.5547 = 1.555e-08 m2/s
D from Darken: 1.9019
spread sqrt(2Dt), 60 s: 1.366 mm
same from Darken: 1.511 mm
correction / D0 at other As fractions:
  As 0.1: -10.3 %
  As 0.5: -25.2 %
  As 0.9: -8.7 %
NEGLECTED EFFECTS
density 48 per nm3, viscosity 2.5 mPa s
atomic spacing: 0.275 nm
neighbour flow coupling: 0.1650 1e-4 cm2/s
shift of D0 per neighbour of order: 0.0347 1e-4 cm2/s = 4.3 % of D0
Ga thermal wavelength / spacing: 0.0193
force*spacing/kT at 0.1 per mm: 2.55e-07
stray flow matching the spread: 22.8 um/s
TESTS
molecular dynamics: 8 atoms per cell, 240 cells
current per force, driven: 0.2908 (reduced units)
same from correlations: 0.3048 (reduced units)
identical atoms d11, d22, d12 over D*: -1.000, -1.000, -1.000
memory time tested: 50 fs
PASS
```
